Legendre Representation of Imaginary-Time Green's Functions: Transform, Tail Moments, Noise Filtering

**1. Result**

Let G(τ) be a diagonal fermionic Green's function on 0 < τ < β, with x = 2τ/β − 1 and ν_n = (2n+1)π/β. Store it through the coefficients

G_l = √(2l+1) ∫₀^β dτ P_l(x) G(τ),  l = 0, 1, 2, …

Then

G(τ) = (1/β) Σ_l √(2l+1) P_l(x) G_l  (1)

G(iν_n) = Σ_l T_nl G_l,  T_nl = (−1)^n i^(l+1) √(2l+1) j_l((2n+1)π/2)  (2)

where j_l is the spherical Bessel function. The coefficients of the tail G(iν) ~ Σ_p c_p/(iν)^p are

c_p = (−1)^p Σ_{l≥p−1, l+p odd} 2√(2l+1) (l+p−1)! G_l / [β^p (p−1)! (l−p+1)!]  (3)

If only l < L is kept and the G_l are estimated without bias with variances V_l, the mean integrated squared error of G(τ) is

E_L = (1/β) [ Σ_{l<L} V_l + Σ_{l≥L} G_l² ]  (4)

For a bounded spectrum G_l² eventually falls faster than exponentially, whereas for sampled times V_l tends to a constant. Truncation therefore discards mostly noise once L is large enough. It leaves errors in the retained coefficients untouched.

**2. Conventions and inversion**

Units have ħ = k_B = 1. The definitions are G(τ) = −⟨T c(τ)c†(0)⟩ and G(iν_n) = ∫₀^β dτ e^{iν_nτ} G(τ). The spectrum A(ε) ≥ 0 has unit weight and lies in |ε| ≤ W, so

G(τ) = −∫dε A(ε) e^{−ετ}/(1+e^{−βε})

is real, negative and smooth on the interval.

Write f_l = √(2l+1) P_l(x). Since dτ = (β/2)dx and ∫₋₁¹ P_l P_l′ dx = 2δ_ll′/(2l+1),

∫₀^β f_l f_l′ dτ = β δ_ll′  (5)

Multiplying (1) by f_l and integrating returns G_l, which fixes the factor 1/β. Squaring (1) and using (5) gives ∫G²dτ = (1/β)Σ_l G_l².

**3. Transform to Matsubara frequencies**

The required integral follows from Rodrigues' formula, P_l = (1/(2^l l!)) d^l(x²−1)^l/dx^l. Integrate by parts l times. The boundary terms vanish because each contains a factor x²−1, and each step gives −ia:

∫₋₁¹ e^{iax} P_l dx = ((−ia)^l/(2^l l!)) ∫₋₁¹ (x²−1)^l e^{iax} dx
= ((ia)^l/(2^l l!)) ∫₋₁¹ (1−x²)^l e^{iax} dx

Poisson's integral for the spherical Bessel function is

j_l(a) = (a^l/(2^(l+1) l!)) ∫₋₁¹ (1−x²)^l e^{iax} dx

Hence

∫₋₁¹ e^{iax} P_l(x) dx = 2 i^l j_l(a)  (6)

Now transform one term of (1). With τ = β(x+1)/2 and a = ν_nβ/2 = (2n+1)π/2, the phase is e^{iν_nτ} = e^{ia}e^{iax}, and e^{ia} = i(−1)^n. Therefore

T_nl = (√(2l+1)/β)(β/2) i(−1)^n · 2i^l j_l(a)
= (−1)^n i^(l+1) √(2l+1) j_l(a)

Negative frequencies need no separate treatment: j_l(−a) = (−1)^l j_l(a) gives T_{−n−1,l} = T*_nl.

The functions e^{−iν_nτ}/√β form a complete orthonormal set on the interval. Parseval's identity for f_l/β and f_l′/β reads

(1/β²)∫f_l f_l′ dτ = (1/β)Σ_n T*_nl T_nl′

The left side is δ_ll′/β by (5), so Σ_n T*_nl T_nl′ = δ_ll′. Conversely, expanding e^{iν_nτ} in the orthonormal functions f_l/√β gives Σ_l β|T_nl|² = ∫|e^{iν_nτ}|²dτ = β, hence Σ_l |T_nl|² = 1.

**4. Tail moments**

Integrating the Fourier integral by parts m times gives

G(iν) = Σ_{k=0}^{m−1} (−1)^k [e^{iντ}G^(k)(τ)]₀^β/(iν)^(k+1) + ((−1)^m/(iν)^m) ∫₀^β e^{iντ}G^(m) dτ  (7)

At a fermionic frequency e^{iνβ} = −1, so the bracket is −[G^(k)(β⁻)+G^(k)(0⁺)]. Setting p = k+1,

c_p = (−1)^p [G^(p−1)(0⁺)+G^(p−1)(β⁻)]

The endpoint derivatives follow from Legendre's equation, (1−x²)P″ − 2xP′ + l(l+1)P = 0. Differentiating k times and setting x = 1 gives

P_l^(k+1)(1) = [(l−k)(l+k+1)/(2(k+1))] P_l^(k)(1)

Starting from P_l(1) = 1, the product of these factors is

P_l^(k)(1) = (l+k)!/[2^k k!(l−k)!],  P_l^(k)(−1) = (−1)^(l+k) P_l^(k)(1)

Each τ derivative brings 2/β, which cancels the 2^k and leaves β^(−k). The two endpoints add when l+k is even, that is, when l+p is odd, and cancel otherwise. This gives (3). The first three cases are

c₁ = −(2/β) Σ_{l even} √(2l+1) G_l
c₂ = (2/β²) Σ_{l odd} √(2l+1) l(l+1) G_l
c₃ = −(1/β³) Σ_{l even} √(2l+1) (l+2)(l+1)l(l−1) G_l

Expanding 1/(iν−ε) shows that c_p = ∫A(ε)ε^(p−1)dε, so c₁ = 1 for complete data. For a truncated series G^(L) = 0, and the remainder in (7) vanishes at m = L. Its tail expansion then has L terms and holds at every fermionic Matsubara frequency.

**5. Decay of the signal**

For a pole at ε put b = βε/2. Then e^{−ετ} = e^{−b}e^{−bx}. Equation (6) at a = ib, with j_l(ib) = i^l i_l(b) and i_l the modified spherical Bessel function, gives ∫P_l e^{−bx}dx = 2(−1)^l i_l(b). Since e^{−b}/(1+e^{−2b}) = 1/(2cosh b),

G_l(pole) = −β√(2l+1) (−1)^l i_l(b)/(2cosh b)  (8)

Poisson's integral at imaginary argument is

i_l(b) = (b^l/(2^(l+1) l!)) ∫₋₁¹ (1−x²)^l cosh(bx) dx

Use cosh(bx) ≤ cosh b and ∫(1−x²)^l dx = 2^(2l+1)(l!)²/(2l+1)!. With (2l+1)! = 2^l l!(2l+1)!!, this yields |i_l(b)| ≤ |b|^l cosh b/(2l+1)!!. Averaging (8) over A(ε),

|G_l| ≤ (β/2)√(2l+1) (βW/2)^l/(2l+1)!!

Successive bounds have the ratio √((2l+3)/(2l+1)) (βW/2)/(2l+3), which tends to zero. This is decay faster than any exponential, and it justifies differentiating (1) term by term. Lower temperature or a wider spectrum moves the onset to larger l.

**6. Noise and the cutoff**

Consider N independent times τ_i drawn from the density q(τ) = −G(τ)/Z, where Z = −∫G dτ = −G₀ is known. The estimator is

Ĝ_l = −(Z/N) Σ_i f_l(τ_i)

Its mean is −Z∫q f_l dτ = ∫f_l G dτ = G_l. The covariance of a mean of independent terms is

C_ll′ = [Z²⟨f_l f_l′⟩ − G_l G_l′]/N,  V_l = C_ll  (9)

where ⟨…⟩ is the average over q. This idealizes Monte Carlo data: there is no autocorrelation, no sign problem and no error in Z.

At large l, with x = cos θ, P_l ≈ √(2/(πl sin θ)) cos((l+½)θ−π/4) away from the endpoints. The squared cosine averages to ½, so f_l² averages to 2/(π sin θ). As dτ = (β/2) sin θ dθ in magnitude,

V_l → (Z²β/(πN)) ∫₀^π q dθ

which is a plateau independent of l. White noise η(τ) with ⟨η(τ)η(τ′)⟩ = s²δ(τ−τ′) has covariance s²βδ_ll′ by (5), flat from l = 0.

The reconstruction error has coefficients Ĝ_l−G_l for l < L and −G_l for l ≥ L. Its squared norm contains no products of different l, by (5), so its expectation is (4) even when the noise in different coefficients is correlated. Adding l = L changes βE_L by V_L − G_L². The addition helps if G_L² > V_L.

In practice G_l² is unknown. Since the mean of Ĝ_l² is G_l²+V_l, the quantity 2V_l−Ĝ_l² is an unbiased estimate of the change V_l−G_l². One can therefore minimize its sum over l < L. The minimizing L is itself noisy, and the minimized sum is no longer an unbiased error estimate.

**7. The filter in frequency space**

Truncated white noise has variance s²βF_n at frequency n, with

F_n = Σ_{l<L} (2l+1) j_l(a)²,  a = (2n+1)π/2

Because the full sum is 1, F_n is close to 1 when the omitted j_l(a) are small, which holds for a well below L. For a ≫ L², j_l(a) ≈ sin(a−lπ/2)/a. At these values of a the sine has magnitude 1 for even l and vanishes for odd l. With M even values l = 2m,

F_n ≈ (1/a²) Σ_{m=0}^{M−1}(4m+1) = M(2M−1)/a²

This is L(L−1)/(2a²) for even L (M = L/2) and L(L+1)/(2a²) for odd L (M = (L+1)/2). Truncation is a low-pass filter.

Direct sampling of −Z e^{iν_nτ} instead has variance (Z²−|G(iν_n)|²)/N. This approaches a constant while G falls as 1/ν, so the relative error grows with frequency.

**8. Implementation**

```
input: times τ_i, norm Z, β, L_max, blocks
for each block:
    for each τ_i in the block:
        x = 2 τ_i/β − 1;  P_0 = 1;  P_1 = x
        add P_0 and P_1 to sum[0] and sum[1]
        for l = 1 … L_max−2:
            P_{l+1} = ((2l+1) x P_l − l P_{l−1})/(l+1)
            add P_{l+1} to sum[l+1]
    block estimate[l] = −Z √(2l+1) sum[l]/(times in block)
Ĝ_l = mean over equal-sized blocks
V_l = variance between blocks / number of blocks
L   = minimizer of Σ_{l<L} (2 V_l − Ĝ_l²)
G(iν_n) = Σ_{l<L} T_nl Ĝ_l
c_p from (3), with a cutoff judged separately for each p
```

Accumulation costs of order N·L_max operations and L_max numbers of storage per block. Evaluating N_ν frequencies costs N_ν·L operations, and T can be tabulated once. Blocks must be longer than the correlation time of the sampler, or V_l comes out too small and L too large.

The upward Legendre recurrence is suitable for |x| < 1, where both of its solutions oscillate. The upward recurrence for j_l is unsafe for l > a: there j_l falls while the second solution grows and amplifies rounding errors. The lowest frequency has a = π/2, so this region is always needed; use downward recurrence or a library routine. In (3), evaluate the factorial ratio as a product of 2p−2 factors to avoid overflow.

**9. Worked example**

Take a semicircular band of half-width D centred at 0.3D,

A(ε) = (2/(πD²)) √(D²−(ε−0.3D)²)

with β = 20/D. Energies are in D and times in 1/D. The spectral edge is W = 1.3, so βW/2 = 13. The reference G_l come from (8), integrated over the band by Gauss quadrature, and Z = 3.423. Inserted in (3), they give c₁ = 1, c₂ = 0.3 and c₃ = 0.34, the last being 0.3²+1/4.

Each simulated measurement draws N = 100000 times from q(τ). The plateau of √V_l is 0.0128. One measurement gives:

```
 l   reference G_l   sampled G_l    √V_l
 4     −0.5835         −0.5739     0.0128
 6     −0.1485         −0.1371     0.0128
 8     −0.0316         −0.0453     0.0128
10     −0.0056         −0.0082     0.0128
14     −0.0001          0.0178     0.0128
20     −7×10⁻⁸          0.0257     0.0128
```

At l = 8, G_l² = 1.0×10⁻³ exceeds V_l = 1.6×10⁻⁴. At l = 10, G_l² = 3×10⁻⁵ does not. The minimum of (4) is at L = 9. The sampled value at l = 20 is two standard deviations from zero although the signal there is negligible, so an isolated large coefficient is no reason to extend the series.

The rms error of G(τ), averaged over the interval, is √(E_L/β):

```
 L    from (4)     100 measurements
 4    3.21×10⁻²      3.21×10⁻²
 9    1.93×10⁻³      1.96×10⁻³
16    2.47×10⁻³      2.51×10⁻³
80    5.68×10⁻³      5.66×10⁻³
```

For L = 80 the error is nearly all noise. V₀ = 0 because Z is known, which leaves 79 noisy coefficients: √79 × 0.0128/20 = 5.7×10⁻³. Relative to the minimum, L = 16 costs 28%, while L = 4 costs a factor of 17. Here a cutoff somewhat too high is safer than one too low.

At L = 9 the predicted rms errors in frequency (from the covariance (9) plus the bias, and from the direct-sampling variance of section 7), in units of 1/D, are:

```
  n    |G(iν_n)|     direct      truncated   bias part
  0      1.698     9.4×10⁻³     9.4×10⁻³    5×10⁻⁹
 10      0.295     1.08×10⁻²    3.6×10⁻³    2.0×10⁻³
100      0.0317    1.08×10⁻²    3.6×10⁻⁴    1.0×10⁻⁴
```

The lowest frequency gains nothing, since the filter passes it. At n = 100 the relative error falls from 34% to 1.1%. There the error is essentially that of c₁/(iν). The noise in c₁ is 1.10×10⁻² and its bias −3.05×10⁻³, which combine to 1.14×10⁻². Division by ν = 201π/20 = 31.6 gives 3.6×10⁻⁴, as in the table.

Moments are more demanding:

```
 L   p     bias of c_p      noise of c_p
 9   1     −0.003             0.011
 9   2     −0.033             0.018
 9   3     −0.054             0.039
24   2     below 10⁻⁸         0.51
24   3     below 10⁻⁶         4.5
```

The cutoff that is best for G(τ) leaves c₂ with an 11% bias, and L = 24 buries c₂ and c₃ in noise. The reason is the weight in (3), which grows as l^(2p−3/2). For white noise the variance is a sum of squared weights, of order L^(4p−2), so the standard deviation grows as L^(2p−1). Doubling L from 40 to 80 should multiply the noise by 2 for c₁ and by 8 for c₂. The sampling covariance (9) gives 2.035 and 8.062.

**10. Failure modes**

- **Smooth errors pass.** Any error that is a polynomial in τ of degree below L is retained in full. A wrong Z rescales every retained coefficient by the same factor.
- **Bias replaces noise.** Too small an L distorts G systematically, and the scatter between blocks does not reveal it.
- **Constraints are not built in.** A truncated noisy series need not satisfy c₁ = 1, nor correspond to a non-negative spectrum.
- **Low temperature needs more coefficients.** A cutoff tuned at one β should be determined again at a larger one.
